# Sheet Charge Behind a Potential Step at an Oxide Interface: test program

```python
"""Sheet charge of an interface dipole layer.

Result under test (Hartree atomic units): sigma = k V / (4 pi d)
  sigma : charge per area on each of two opposite sheets
  k     : relative permittivity between the sheets
  V     : potential step from the negative to the positive sheet
  d     : distance between the sheets
The formula is compared with numerical Poisson solutions. Finite size
and random placement of charges are checked with Coulomb's law.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

e = const.e
eps0 = const.epsilon_0
nm = 1e-9
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0]

# Round model parameters of the dipole layer
step_V, d_nm, k_layer = 0.4, 0.25, 6.0
# Rough typical values for the surrounding materials
k_sio2, k_hfo2 = 3.9, 20.0
oxide_nm = 1.0
gate_field_MVcm = 5.0
breakdown_MVcm, gap_eV = 10.0, 9.0
density_sio2, molar_mass_sio2 = 2.2, 60.08   # g/cm3, g/mol
imbalance = 0.01
disc_radius_nm = 10.0
height_nm = 1.0


def sheet_density(k, volts, distance_nm):
    """Elementary charges per m2, from the atomic-unit formula."""
    sigma = k * (volts / hartree_eV) / (
        4 * np.pi * distance_nm * nm / bohr)
    return sigma / bohr**2


V_au = step_V / hartree_eV
d_au = d_nm * nm / bohr
number = sheet_density(k_layer, step_V, d_nm)
sigma_au = number * bohr**2
sigma = number * e

# Poisson grid: oxide on the left, dipole layer, high-k oxide on the right
h_nm = 0.0025
x = np.arange(-400, 501) * h_nm
faces = 0.5 * (x[1:] + x[:-1])
i_neg = int(np.argmin(abs(x)))
i_pos = int(np.argmin(abs(x - d_nm)))


def solve_poisson(k_faces, node_charge):
    """Potential in V; zero at left end, no displacement past right end."""
    g = eps0 * k_faces / (h_nm * nm)
    diagonal = np.zeros(len(x))
    diagonal[:-1] += g
    diagonal[1:] += g
    upper = np.r_[0.0, -g]
    lower = np.r_[-g, 0.0]
    rhs = node_charge.copy()
    diagonal[0], upper[1], rhs[0] = 1.0, 0.0, 0.0
    return solve_banded((1, 1), np.array([upper, diagonal, lower]), rhs)


def permittivity(k_middle):
    return np.where(faces < 0, k_sio2,
                    np.where(faces < d_nm, k_middle, k_hfo2))


def two_sheets(negative, positive):
    charge = np.zeros(len(x))
    charge[i_neg] = -negative
    charge[i_pos] = positive
    return charge


# Step, sign and flat outer potential, for three layer permittivities
for k_test in (k_sio2, k_layer, k_hfo2):
    s = sheet_density(k_test, step_V, d_nm) * e
    v = solve_poisson(permittivity(k_test), two_sheets(s, s))
    assert abs(v[i_pos] - v[i_neg] - step_V) < 1e-6
    assert np.ptp(v[:i_neg + 1]) < 1e-6
    assert np.ptp(v[i_pos:]) < 1e-6

# Total charge, polarization included, from the jump of the field
k_stack = permittivity(k_layer)
v_ideal = solve_poisson(k_stack, two_sheets(sigma, sigma))
slope = np.diff(v_ideal) / (h_nm * nm)
total_number = eps0 * (slope[i_pos - 1] - slope[i_pos]) / e
assert abs(total_number * k_layer / number - 1) < 1e-6
field_MVcm = slope[i_neg] / 1e8
assert abs(field_MVcm - step_V / (d_nm * nm) / 1e8) < 1e-4

# Smeared sheets of unequal widths in a uniform dielectric
cloud_neg = np.exp(-0.5 * (x / 0.03)**2)
cloud_pos = np.exp(-0.5 * ((x - d_nm) / 0.08)**2)
smeared = sigma * (cloud_pos / cloud_pos.sum()
                   - cloud_neg / cloud_neg.sum())
v_smeared = solve_poisson(np.full(len(faces), k_layer), smeared)
smeared_step = v_smeared[-1] - v_smeared[0]
assert abs(smeared_step - step_V) < 1e-5

# Charge imbalance, compensated by charge at the left end
v_unequal = solve_poisson(
    k_stack, two_sheets(sigma, sigma * (1 + imbalance)))
imbalance_drop = v_unequal[i_neg] - v_unequal[0]
predicted = imbalance * sigma * oxide_nm * nm / (eps0 * k_sio2)
assert abs(imbalance_drop - predicted) < 1e-6

# Gate field added to the dipole layer
gated = two_sheets(sigma, sigma)
gated[-1] += eps0 * k_sio2 * gate_field_MVcm * 1e8
v_gated = solve_poisson(k_stack, gated)
gate_drop = v_gated[i_pos] - v_gated[i_neg] - step_V
predicted = k_sio2 / k_layer * gate_field_MVcm * 1e8 * d_nm * nm
assert abs(gate_drop - predicted) < 1e-6

# Finite discs: Coulomb integral for the step on the axis
integral_nm = quad(lambda r: 1 - r / np.hypot(r, d_nm),
                   0, disc_radius_nm, points=[d_nm, 1.0])[0]
disc_step = sigma * integral_nm * nm / (eps0 * k_layer)
assert abs(disc_step / step_V
           - (1 - d_nm / (2 * disc_radius_nm))) < 1e-4

# Random dipoles: explicit sums over pairs of opposite point charges
oxygen_per_cm3 = 2 * density_sio2 / molar_mass_sio2 * const.N_A
oxygen_per_cm2 = oxygen_per_cm3**(2 / 3)
rng = np.random.default_rng(7)
sample_radius_nm = 10.0


def random_potential(dipoles_per_nm2, samples=8000):
    """Mean and spread in V at height_nm above the mid-plane."""
    charge = number * 1e-18 / dipoles_per_nm2 * e
    prefactor = charge / (4 * np.pi * eps0 * k_layer * nm)
    mean_count = dipoles_per_nm2 * np.pi * sample_radius_nm**2
    values = np.empty(samples)
    for j in range(samples):
        count = rng.poisson(mean_count)
        r2 = sample_radius_nm**2 * rng.random(count)
        near = 1 / np.sqrt(r2 + (height_nm - d_nm / 2)**2)
        far = 1 / np.sqrt(r2 + (height_nm + d_nm / 2)**2)
        values[j] = prefactor * np.sum(near - far)
    return values.mean(), values.std()


spreads = []
for n_dip in (number * 1e-18, oxygen_per_cm2 * 1e-14):
    mean, spread = random_potential(n_dip)
    formula = step_V / (height_nm * np.sqrt(32 * np.pi * n_dip))
    edge = 1 - height_nm / np.hypot(height_nm, sample_radius_nm)
    # Tolerances cover sampling error and the finite dipole length
    assert abs(spread / formula - 1) < 0.05
    assert abs(mean / (0.5 * step_V * edge) - 1) < 0.03
    spreads.append((formula, spread))

spacing_nm = 1 / np.sqrt(number * 1e-18)
assert spacing_nm > d_nm

print("INPUTS (round model parameters)")
print(f"potential step: {step_V:.2f} V")
print(f"sheet separation: {d_nm:.2f} nm")
print(f"layer relative permittivity: {k_layer:.1f}")
print("MAIN RESULT")
print(f"step in atomic units: {V_au:.6f} hartree")
print(f"separation in atomic units: {d_au:.4f} bohr")
print(f"sheet charge: {sigma_au:.6f} e/bohr^2")
print(f"sheet number density: {number/1e4:.3e} cm^-2")
print(f"sheet charge: {sigma*100:.2f} uC/cm2")
print(f"total charge with polarization: {total_number/1e4:.2e} cm^-2")
print(f"Poisson step: {v_ideal[i_pos]-v_ideal[i_neg]:.4f} V")
print(f"Poisson step, smeared sheets: {smeared_step:.4f} V")
print("ROUGH MATERIAL VALUES")
print(f"SiO2 relative permittivity: {k_sio2:.1f}")
print(f"HfO2 relative permittivity: {k_hfo2:.0f}")
print(f"SiO2 breakdown field: {breakdown_MVcm:.0f} MV/cm")
print(f"SiO2 gap: {gap_eV:.0f} eV")
print(f"SiO2 density: {density_sio2:.1f} g/cm3")
print("NEGLECTED EFFECTS")
for name, k_test in (("SiO2", k_sio2), ("HfO2", k_hfo2)):
    n_test = sheet_density(k_test, step_V, d_nm) / 1e4
    print(f"density if layer had {name} permittivity: {n_test:.2e} cm^-2")
print(f"field in layer: {field_MVcm:.1f} MV/cm")
print(f"layer field / breakdown field: {field_MVcm/breakdown_MVcm:.1f}")
print(f"energy gained in layer / gap: {step_V/gap_eV:.3f}")
print(f"charge imbalance assumed: {imbalance*100:.0f} percent")
print(f"SiO2 thickness assumed: {oxide_nm:.1f} nm")
print(f"oxide drop from imbalance: {imbalance_drop:.4f} V")
print(f"gate field assumed in SiO2: {gate_field_MVcm:.1f} MV/cm")
print(f"extra layer drop from gate field: {gate_drop:.4f} V")
print(f"disc radius assumed: {disc_radius_nm:.0f} nm")
print(f"step at disc centre: {disc_step:.4f} V")
print(f"spacing of unit charges on an even square grid: {spacing_nm:.2f} nm")
print(f"oxygen areal density estimate: {oxygen_per_cm2:.2e} cm^-2")
print(f"sheet charge per oxygen: {number/1e4/oxygen_per_cm2:.3f} e")
print(f"height for potential spread: {height_nm:.1f} nm")
for name, (formula, sampled) in zip(("unit charges", "oxygen density"),
                                    spreads):
    print(f"spread, {name}, formula: {formula:.4f} V")
    print(f"spread, {name}, sampled: {sampled:.4f} V")
print("all good")
```

Printed output:

```
INPUTS (round model parameters)
potential step: 0.40 V
sheet separation: 0.25 nm
layer relative permittivity: 6.0
MAIN RESULT
step in atomic units: 0.014700 hartree
separation in atomic units: 4.7243 bohr
sheet charge: 0.001486 e/bohr^2
sheet number density: 5.305e+13 cm^-2
sheet charge: 8.50 uC/cm2
total charge with polarization: 8.84e+12 cm^-2
Poisson step: 0.4000 V
Poisson step, smeared sheets: 0.4000 V
ROUGH MATERIAL VALUES
SiO2 relative permittivity: 3.9
HfO2 relative permittivity: 20
SiO2 breakdown field: 10 MV/cm
SiO2 gap: 9 eV
SiO2 density: 2.2 g/cm3
NEGLECTED EFFECTS
density if layer had SiO2 permittivity: 3.45e+13 cm^-2
density if layer had HfO2 permittivity: 1.77e+14 cm^-2
field in layer: 16.0 MV/cm
layer field / breakdown field: 1.6
energy gained in layer / gap: 0.044
charge imbalance assumed: 1 percent
SiO2 thickness assumed: 1.0 nm
oxide drop from imbalance: 0.0246 V
gate field assumed in SiO2: 5.0 MV/cm
extra layer drop from gate field: 0.0813 V
disc radius assumed: 10 nm
step at disc centre: 0.3950 V
spacing of unit charges on an even square grid: 1.37 nm
oxygen areal density estimate: 1.25e+15 cm^-2
sheet charge per oxygen: 0.043 e
height for potential spread: 1.0 nm
spread, unit charges, formula: 0.0548 V
spread, unit charges, sampled: 0.0551 V
spread, oxygen density, formula: 0.0113 V
spread, oxygen density, sampled: 0.0114 V
all good
```
